# Why a V-shaped interface-state density pins a metal gate progressively: test program

```python
# Result under test: for interface states of density D(E) = a|E| (E measured
# from the neutrality level), a metal/high-k contact at flat band and T = 0 has
#   S = d(Phi_eff)/d(Phi_M) = 1/(1 + k|x|) = 1/sqrt(1 + 2 k |u|),
# u = Phi_N - Phi_M   : Fermi level without interface charge (eV)
# x = Phi_N - Phi_eff : actual Fermi level (eV)
# beta = q^2 d/(eps_i eps_0) (eV cm^2), k = beta a (1/eV)
# d, eps_i: thickness and relative permittivity of the dipole layer.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import expit

q, eps0 = const.e, const.epsilon_0
kB = const.k / q                       # eV/K
d_nm, eps_i = 0.2, 3.0
slope = 3e14                           # a, cm^-2 eV^-2
phi_n = 4.5                            # neutrality level below vacuum, eV
eps_hk, film_field = 20.0, 1.0         # high-k permittivity, field in MV/cm
floor = 2e13                           # residual density, cm^-2 eV^-1
screen_nm = 0.05                       # screening length inside the metal
d = d_nm * 1e-9
beta = q * d / (eps_i * eps0) * 1e4    # eV cm^2
k = beta * slope


# ---- derived formulas ----
def x_formula(u, kk=k):
    return np.sign(u) * (np.sqrt(1 + 2 * kk * abs(u)) - 1) / kk


def s_formula(u, kk=k):
    return 1 / np.sqrt(1 + 2 * kk * abs(u))


def thermal_density(x, kT):
    return slope * 2 * kT * np.logaddexp(x / (2 * kT), -x / (2 * kT))


# ---- direct numerical road: quadrature, root finding, differences ----
def v_density(E):
    return slope * abs(E)


def charge_cold(density):
    return lambda x: quad(density, 0, x, limit=200)[0]


def charge_warm(kT):
    def electrons(x):
        def net(E):                    # electrons above minus holes below
            return slope * E * (expit((x - E) / kT) - expit((-x - E) / kT))
        return quad(net, 0, abs(x) + 40 * kT, epsrel=1e-10, limit=300)[0]
    return electrons


def solve_x(u, electrons):
    return brentq(lambda x: x + beta * electrons(x) - u, -3, 3, xtol=1e-13)


def numeric_s(u, electrons, h=1e-5):
    return (solve_x(u + h, electrons) - solve_x(u - h, electrons)) / (2 * h)


cold = charge_cold(v_density)

# Test: Fermi level from brute-force minimum of the total energy
step = 1e-5
distance = (np.arange(100000) + 0.5) * step
number = slope * distance * step
total = np.cumsum(number)
for u in (-0.6, -0.2, 0.1, 0.4):
    s = np.sign(u)                     # +1: fill levels, -1: empty levels
    cost = np.cumsum(number * s * (s * distance - u)) + beta * total**2 / 2
    x_min = s * (np.argmin(cost) + 1) * step
    assert abs(x_min - x_formula(u)) < 3 * step

# Test: differential factor, average factor and tangent construction
for u in (-0.6, -0.2, 0.0, 0.1, 0.4):
    s_num = numeric_s(u, cold)
    assert abs(s_num - s_formula(u)) < 1e-4   # kink at u=0 costs k*h/2
    if u != 0:
        x = solve_x(u, cold)
        assert abs(s_num - 1 / (1 + k * abs(x))) < 1e-6
        assert abs(u / x - (1 + 1 / s_num) / 2) < 1e-5
        crossing = (x - s_num * u) / (1 - s_num)
        assert abs(crossing - x / 2) < 1e-5
u_half = 1.5 / k
assert abs(numeric_s(u_half, cold) - 0.5) < 1e-6


# Test: general law on a lopsided density with a floor
def lopsided(E):
    return floor + slope * abs(E) * (1.5 if E > 0 else 0.7)


for u in (-0.5, 0.3):
    c = charge_cold(lopsided)
    expected = 1 / (1 + beta * lopsided(solve_x(u, c)))
    assert abs(numeric_s(u, c) - expected) < 1e-5

# Test of the cause: uniform density -> constant S; peaked -> reversed trend
probe = (0.0, 0.3, 0.6)
flat = charge_cold(lambda E: 0.3 * slope)
peaked = charge_cold(lambda E: slope * max(0.6 - abs(E), 0.0))
s_v = [numeric_s(u, cold) for u in probe]
s_flat = [numeric_s(u, flat) for u in probe]
s_peak = [numeric_s(u, peaked) for u in probe]
assert np.ptp(s_flat) < 1e-6
assert s_v[0] > s_v[1] > s_v[2] and s_peak[0] < s_peak[1] < s_peak[2]

# Test: thermal smearing of the V
for T in (300.0, 400.0):
    warm = charge_warm(kB * T)
    for u in (0.0, 0.05, -0.6):
        x = solve_x(u, warm)
        expected = 1 / (1 + beta * thermal_density(x, kB * T))
        assert abs(numeric_s(u, warm, 1e-3) - expected) < 1e-4
    s0 = 1 / (1 + 2 * np.log(2) * k * kB * T)
    assert abs(numeric_s(0.0, warm, 1e-3) - s0) < 1e-4

# Test: band shift from a layered Poisson solution with film field
n_gap, n_film, sheet = 20, 30, 2e13
cap = np.r_[np.full(n_gap, eps_i * eps0 / (d / n_gap)),
            np.full(n_film, eps_hk * eps0 / (3e-9 / n_film))]
size = n_gap + n_film
matrix, source = np.zeros((size, size)), np.zeros(size)
for i in range(size):
    matrix[i, i] += cap[i]
    if i > 0:
        matrix[i, i - 1] -= cap[i]
    if i < size - 1:
        matrix[i, i] += cap[i + 1]
        matrix[i, i + 1] -= cap[i + 1]
source[n_gap - 1] = -q * sheet * 1e4
source[-1] = -eps_hk * eps0 * film_field * 1e8
band_shift = -np.linalg.solve(matrix, source)[n_gap - 1]
field_shift = d * eps_hk / eps_i * film_field * 1e8
assert abs(band_shift - (beta * sheet + field_shift)) < 1e-8

# ---- worked example ----
print(f"dipole layer: d = {d_nm} nm, eps_i = {eps_i}")
print(f"slope a = {slope:.1e} cm^-2 eV^-2; Phi_N = {phi_n} eV")
print(f"beta = {beta:.4e} eV cm^2; k = {k:.3f} 1/eV")
print(f"S = 1/2 at |x| = {1/k:.3f} eV, |u| = {u_half:.3f} eV")
print("Phi_M(eV) Phi_eff(eV) S_local S_average D(/eV/cm2) n(/cm2)")
for phi_m in (3.9, 4.1, 4.4, 4.5, 4.6, 4.7, 4.9, 5.1):
    u = round(phi_n - phi_m, 10)
    x = solve_x(u, cold)
    avg = f"{x/u:.3f}" if u else "limit 1"
    print(f"{phi_m:.1f} {phi_n-x:.3f} {s_formula(u):.3f} {avg} "
          f"{v_density(x):.2e} {cold(x):+.2e}")


def phi_eff(phi_m):
    return phi_n - solve_x(phi_n - phi_m, cold)


near = (phi_eff(4.6) - phi_eff(4.4)) / 0.2
far = (phi_eff(5.1) - phi_eff(4.9)) / 0.2
print(f"slope between metals at 4.4 and 4.6 eV: {near:.3f}")
print(f"slope between metals at 4.9 and 5.1 eV: {far:.3f}")
metals = np.linspace(3.9, 5.1, 13)
values = np.array([phi_eff(m) for m in metals])
fit = np.polyfit(metals, values, 1)
miss = np.max(abs(np.polyval(fit, metals) - values))
print(f"line fit, 13 metals 3.9-5.1 eV: slope {fit[0]:.3f}, "
      f"largest miss {miss*1e3:.0f} meV")
u_far = phi_n - 5.1
x_far = solve_x(u_far, cold)
print(f"neutrality level read from tangent at 5.1 eV: "
      f"{phi_n - x_far/2:.3f} eV")
x_goal = phi_n - 5.1
needed = phi_n - (x_goal + beta * cold(x_goal))
print(f"Phi_M needed for Phi_eff = 5.1 eV: {needed:.2f} eV")
print("Uniform density 0.3 eV * a, and peak a*(0.6 eV - |E|):")
for name, row in (("V", s_v), ("uniform", s_flat), ("peaked", s_peak)):
    print(f"  S at u = 0, 0.3, 0.6 eV, {name}: "
          + ", ".join(f"{v:.3f}" for v in row))

print("Neglected effects:")
for T in (300.0, 400.0):
    warm = charge_warm(kB * T)
    print(f"  T = {T:.0f} K: S(4.5 eV) = {numeric_s(0.0, warm, 1e-3):.3f}, "
          f"S(5.1 eV) = {numeric_s(u_far, warm, 1e-3):.3f}")
with_floor = charge_cold(lambda E: floor + slope * abs(E))
print(f"  floor {floor:.0e} /eV/cm2, T = 0: S(4.5 eV) = "
      f"{numeric_s(0.0, with_floor):.3f}")
both = 1 / (1 + beta * (floor + thermal_density(0.0, kB * 300)))
print(f"  floor and 300 K together: S(4.5 eV) = {both:.3f}")
x_field = solve_x(-field_shift, cold)
print(f"  film field {film_field} MV/cm, eps_hk = {eps_hk}: "
      f"u shifts by {-field_shift:.3f} eV")
print(f"    then for Phi_M = 4.5 eV: x = {x_field:.3f} eV, "
      f"S = {numeric_s(-field_shift, cold):.3f}")
k_screen = k * (1 + screen_nm * eps_i / d_nm)
print(f"  metal screening {screen_nm} nm: k = {k_screen:.2f} 1/eV, "
      f"S(5.1 eV) = {s_formula(u_far, k_screen):.3f}")
drop = abs(u_far - x_far)
print(f"  dipole layer at 5.1 eV: drop {drop:.3f} V, "
      f"field {drop/d*1e-8:.1f} MV/cm")
decay = np.sqrt(2 * const.m_e * phi_n * q) / const.hbar
transmission = np.exp(-2 * decay * d)
attempt = 1e13
print(f"  tunnelling, {phi_n} eV barrier: transmission {transmission:.1e}")
print(f"    time at {attempt:.0e} attempts/s: "
      f"{1e12/(attempt*transmission):.1f} ps")
print("checks complete")
```

Running it gives:

```
dipole layer: d = 0.2 nm, eps_i = 3.0
slope a = 3.0e+14 cm^-2 eV^-2; Phi_N = 4.5 eV
beta = 1.2063e-14 eV cm^2; k = 3.619 1/eV
S = 1/2 at |x| = 0.276 eV, |u| = 0.414 eV
Phi_M(eV) Phi_eff(eV) S_local S_average D(/eV/cm2) n(/cm2)
3.9 4.138 0.433 0.604 1.09e+14 +1.97e+13
4.1 4.231 0.507 0.673 8.07e+13 +1.09e+13
4.4 4.414 0.762 0.865 2.59e+13 +1.12e+12
4.5 4.500 1.000 limit 1 0.00e+00 +0.00e+00
4.6 4.586 0.762 0.865 2.59e+13 -1.12e+12
4.7 4.656 0.639 0.780 4.68e+13 -3.65e+12
4.9 4.769 0.507 0.673 8.07e+13 -1.09e+13
5.1 4.862 0.433 0.604 1.09e+14 -1.97e+13
slope between metals at 4.4 and 4.6 eV: 0.865
slope between metals at 4.9 and 5.1 eV: 0.467
line fit, 13 metals 3.9-5.1 eV: slope 0.647, largest miss 27 meV
neutrality level read from tangent at 5.1 eV: 4.681 eV
Phi_M needed for Phi_eff = 5.1 eV: 5.75 eV
Uniform density 0.3 eV * a, and peak a*(0.6 eV - |E|):
  S at u = 0, 0.3, 0.6 eV, V: 1.000, 0.562, 0.433
  S at u = 0, 0.3, 0.6 eV, uniform: 0.479, 0.479, 0.479
  S at u = 0, 0.3, 0.6 eV, peaked: 0.315, 0.356, 0.418
Neglected effects:
  T = 300 K: S(4.5 eV) = 0.885, S(5.1 eV) = 0.434
  T = 400 K: S(4.5 eV) = 0.853, S(5.1 eV) = 0.435
  floor 2e+13 /eV/cm2, T = 0: S(4.5 eV) = 0.806
  floor and 300 K together: S(4.5 eV) = 0.729
  film field 1.0 MV/cm, eps_hk = 20.0: u shifts by -0.133 eV
    then for Phi_M = 4.5 eV: x = -0.111 eV, S = 0.713
  metal screening 0.05 nm: k = 6.33 1/eV, S(5.1 eV) = 0.341
  dipole layer at 5.1 eV: drop 0.238 V, field 11.9 MV/cm
  tunnelling, 4.5 eV barrier: transmission 1.3e-02
    time at 1e+13 attempts/s: 7.7 ps
checks complete
```
